# Charge-pumping current from the number of recombining traps

## Problem

An n-channel silicon transistor with a hafnia gate stack has gate area $A=10^{-7}\ \mathrm{cm^2}$. Source, drain and substrate are held at one common potential. A periodic pulse of frequency $f=1$ MHz on the gate drives the silicon surface from accumulation, where it is rich in holes, to inversion, where it is rich in electrons, and back. In each cycle, $N=8\times10^{10}\ \mathrm{cm^{-2}}$ traps each recombine one electron with one hole.

(a) Calculate the magnitude of the average substrate current.

(b) Justify "one pair per trap and cycle", and say which traps it describes.

(c) Turn $N$ into a mean trap density per unit energy.

For (b) and (c), use these rough typical values at 300 K:

- The stack is 1 nm of SiO$_2$ under 5 nm of HfO$_2$, and the channel is 1 µm long.
- The doping is $3\times10^{17}\ \mathrm{cm^{-3}}$ and the intrinsic density is $n_i=10^{10}\ \mathrm{cm^{-3}}$.
- Both capture cross-sections are $\sigma=10^{-15}\ \mathrm{cm^2}$, and the thermal speed is $v=10^7$ cm/s.
- The pulse runs from $-1.2$ V to $+1.2$ V, with ramps of 50 ns and flat parts of 450 ns.
- The flat-band voltage is $-0.80$ V, which gives a calculated threshold of 0.26 V.

## Hints

1. Follow one trap through one cycle. Through which terminal does its electron arrive, and through which its hole?
2. Most channel electrons return to source and drain when the gate voltage falls. What do they contribute to the average current?
3. $N$ is a number per area. Find the number of traps under the gate before thinking about current.
4. For (b), a trapped electron can leave in two ways: by meeting a hole, or by thermal emission back to the conduction band. Which of them transfers charge between the terminals?
5. For (c), compare the emission rate with the time the ramp spends between threshold and flat band.

## Full solution

### (a) The current

At the top of the pulse, an empty trap captures an electron that source or drain has supplied. At the bottom, the same trap captures a hole that the substrate has supplied. The electron and the hole annihilate, and the trap is empty again.

The net result of the cycle is that one electron has entered through source or drain and one hole through the substrate contact. In terms of conventional current, a charge $+q$ has entered at the substrate and a charge $+q$ has left at source or drain. These are the two ends of one current path, so the charge transferred per pair is $q$, not $2q$.

Carriers that enter the channel and return to the same terminals give currents of both signs that cancel over a period. The same holds for the charging current of the gate capacitance. Recombination is what remains in the average, provided that leakage through the gate is negligible.

The number of participating traps is

$$
M=AN=(10^{-7}\ \mathrm{cm^2})(8\times10^{10}\ \mathrm{cm^{-2}})=8000 .
$$

The charge per cycle is therefore

$$
Q=qM=(1.6022\times10^{-19}\ \mathrm{C})(8000)=1.2817\times10^{-15}\ \mathrm{C}.
$$

This charge passes $f$ times per second, so

$$
I=fQ=qfAN=(10^{6}\ \mathrm{s^{-1}})(1.2817\times10^{-15}\ \mathrm{C})
=1.28\times10^{-9}\ \mathrm{A}.
$$

The current is 1.28 nA, or about 1.3 nA. The units agree: area times number per area is a pure number, and coulombs times cycles per second are amperes.

### (b) Why one pair per cycle

Let $f_t$ be the probability that a trap holds an electron, and let $E$ be its energy measured from the intrinsic level, which lies near midgap. The surface densities of electrons and holes are $n$ and $p$. With $c=\sigma v$ for both carriers, the net rates of electron and hole capture are

$$
R_n=c\left[n(1-f_t)-n_1f_t\right],\qquad
R_p=c\left[p f_t-p_1(1-f_t)\right],
$$

where

$$
n_1=n_ie^{E/kT},\qquad p_1=n_ie^{-E/kT}.
$$

The first term in each bracket is capture and the second is thermal emission. Electron capture fills the trap and hole capture empties it, so

$$
\frac{df_t}{dt}=R_n-R_p .
$$

In the periodic state $f_t$ returns to its initial value after one period. Integrating over the period gives

$$
0=\oint R_n\,dt-\oint R_p\,dt .
$$

The net numbers of captured electrons and holes are equal, which is the statement that one current is seen at two terminals. It remains to find this common number.

Collecting the terms in $f_t$ gives

$$
R_n=c\left[n-(n+n_1)f_t\right]=c(n+n_1)(f_0-f_t),
\qquad f_0=\frac{n}{n+n_1}.
$$

In the same way,

$$
R_p=c\left[(p+p_1)f_t-p_1\right]
=c(p+p_1)\left(f_t-\frac{p_1}{p+p_1}\right).
$$

The terminals share one potential, so I take the surface to be in equilibrium with them at each instant, with $np=n_i^2$. Also $n_1p_1=n_i^2$. Therefore

$$
\frac{p_1}{p+p_1}=\frac{1/n_1}{1/n+1/n_1}=\frac{n}{n+n_1}=f_0 .
$$

Both bands drive the trap toward the same occupancy $f_0$, and they share the change in the ratio $(n+n_1):(p+p_1)$.

For a trap near midgap, $n_1$ and $p_1$ are small compared with the majority density on either flat part of the pulse. In inversion $f_0\approx1$ and the change is supplied almost entirely by electrons. In accumulation $f_0\approx0$ and it is supplied almost entirely by holes. The occupancy thus rises by nearly one through electron capture and falls by nearly one through hole capture.

The flat parts must be long enough for this. The inversion charge calculated with classical Boltzmann statistics is $8.13\times10^{12}$ electrons per cm$^2$. At this bias the layer is degenerate and quantised, and a self-consistent quantum treatment lowers the value by about 20 %, to roughly $6.6\times10^{12}$. Only the order of magnitude matters below, so I keep the classical value. Spread over an assumed width of 3 nm, it gives $n\approx2.7\times10^{19}\ \mathrm{cm^{-3}}$. With $c=10^{-8}\ \mathrm{cm^3/s}$, the capture rate is $cn\approx2.7\times10^{11}\ \mathrm{s^{-1}}$, so capture takes a few picoseconds, far less than 450 ns.

A numerical solution of the occupancy equation, with the surface densities computed from the gate voltage, tests the count. Averaged over levels within 0.15 eV of the intrinsic level, it gives 0.99988 pairs per trap and cycle. If all $N$ traps lie in that range, the currents at 0.5, 1 and 2 MHz are 0.6408, 1.2816 and 2.5632 nA, with the ramps held at 50 ns. They agree with $qfAN$ and show the proportionality to frequency.

### (c) From a number to a density per energy

A trap near the conduction band loses its electron by emission during the falling ramp, before holes arrive. That electron returns to source and drain and pumps nothing. The emission rate is $cn_1=cn_ie^{E/kT}$. If $t$ is the time available for emission, the upper edge of the active window is approximately where rate times time equals one:

$$
cn_ie^{E_+/kT}\,t=1
\quad\Longrightarrow\quad
E_+=kT\ln\frac{1}{cn_it}.
$$

On the rising ramp, traps near the valence band emit their holes back to the substrate. Because the ramps and cross-sections are equal, the lower edge is $E_-=-E_+$. The width is

$$
\Delta E=E_+-E_-=2kT\ln\frac{1}{cn_it}.
$$

I take $t$ as the part of the ramp between threshold and flat band:

$$
t=50\ \mathrm{ns}\times\frac{0.26-(-0.80)}{1.2-(-1.2)}
=22.1\ \mathrm{ns}.
$$

Then $cn_i=100\ \mathrm{s^{-1}}$ and $cn_it=2.21\times10^{-6}$, whose inverse has the logarithm 13.02. With $kT=0.02585$ eV,

$$
\Delta E\approx2(0.02585\ \mathrm{eV})(13.02)=0.673\ \mathrm{eV}.
$$

The numerical solution gives 0.648 eV. The estimate is too large because it replaces a soft edge by a sharp one. A trap keeps its electron with probability $e^{-y}$, where $y=e^{(E-E_+)/kT}$. Since $dE=kT\,dy/y$, the soft edge changes the integrated window by

$$
kT\left[\int_0^1\frac{e^{-y}-1}{y}\,dy+\int_1^\infty\frac{e^{-y}}{y}\,dy\right]
=-\gamma kT,\qquad \gamma\approx0.577 .
$$

The two edges together remove $2\gamma kT=0.030$ eV, which leaves 0.643 eV. The correction is thus slightly larger than the difference it had to explain. The remaining 0.005 eV is beyond the accuracy of this estimate, in which $t$ itself is approximate.

Using the numerical window, the mean density is

$$
D=\frac{N}{\Delta E}
=\frac{8\times10^{10}\ \mathrm{cm^{-2}}}{0.648\ \mathrm{eV}}
=1.23\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}} .
$$

This step is less certain than (a), because it needs $\sigma$. If $\sigma$ is ten times larger and all else is held fixed, the window shrinks to 0.538 eV and the inferred density rises by about 20 %, to $1.49\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$. The number $N$ inferred from the current does not change.

### How a real device departs from the model

The model describes a fairly thick hafnia stack. Thinner stacks leak more. For the present stack, a rough estimate of direct tunnelling at the top of the pulse gives $2\times10^{-6}\ \mathrm{A/cm^2}$, or $2\times10^{-4}$ nA, which is about 0.02 % of the signal in size. These electrons come from the inversion layer, so source and drain supply them. They disturb the current at those terminals rather than at the substrate, and the number only sets a scale. It uses barriers of 3.1 and 1.5 eV and tunnelling masses of 0.5 and 0.17 $m_e$ for SiO$_2$ and HfO$_2$. It is very sensitive to the HfO$_2$ mass: 0.11 $m_e$ gives $8\times10^{-5}\ \mathrm{A/cm^2}$ and 0.25 $m_e$ gives $4\times10^{-8}\ \mathrm{A/cm^2}$. This estimate measures the barrier from the band edge. Confinement in the inversion layer raises the electrons by roughly 0.2 eV, which can increase the leakage by an order of magnitude or more. Leakage assisted by defects is also left out and can be larger. An average leakage of $1.28\times10^{-4}\ \mathrm{A/cm^2}$ reaching the substrate terminal would equal 1 % of the signal.

Real stacks also have traps inside the oxide. If elastic tunnelling limits their capture, electrons reach traps about 0.92 nm deep during the 450 ns flat top, nearly the full 1 nm interlayer. To contribute to the current, a trap must also capture a hole, and the higher barrier for holes can make the depth that counts smaller. Oxide traps that recombine are already included in $N$, so formula (a) still holds, but $N$ is then not purely an interface density. For example, $8\times10^9\ \mathrm{cm^{-2}}$ such traps would make up 10 % of the measured current. A lower frequency gives more time to reach deeper traps, so $I/f$ can then rise as $f$ falls.

A third error arises if channel electrons fail to escape before holes arrive. The inversion layer holds about 100 times more electrons than there are recombining traps, so stranding 1 % of them would roughly double the current. With a mobility of $200\ \mathrm{cm^2/Vs}$, the diffusion constant is $D_n=5.17\ \mathrm{cm^2/s}$, and the slowest diffusion time toward source and drain is

$$
\tau=\frac{L^2}{\pi^2D_n}=0.196\ \mathrm{ns}.
$$

This is far shorter than the 22.1 ns available, so the effect is negligible here. Since $\tau$ grows as $L^2$, a long channel is different. The stranded electrons reach 1 % of $N$ when $e^{-t/\tau}\approx10^{-4}$, or $\tau\approx2.4$ ns. With the other values fixed, that corresponds to $L\approx3.5$ µm. This is a cautious limit, because it ignores the electrons that leave before the gate voltage has fallen to threshold.

## Variation 1: a pulse that does not reach inversion

*The top of the pulse is lowered to $-0.34$ V, which is 0.60 V below threshold. The base, the timing and the traps are unchanged. What is the current?*

The factor $N$ in $qfAN$ must count traps that complete the cycle. Here very few do, because hardly any electrons reach the surface. The numerical solution gives $1.5\times10^{-6}$ pairs per trap and cycle, again averaged over levels within 0.15 eV of the intrinsic level. If all the traps lie there,

$$
I\approx(1.5\times10^{-6})(1.28\ \mathrm{nA})\approx1.9\times10^{-6}\ \mathrm{nA}.
$$

If the traps instead have the uniform density per energy found in (c), the current is about $1.5\times10^{-6}$ nA.

The size can be understood from slow capture. When $cnt_{\rm flat}\ll1$, the probability of capturing an electron during the flat top is about $cnt_{\rm flat}$. Setting this equal to $1.5\times10^{-6}$ gives

$$
n\approx\frac{1.5\times10^{-6}}{(10^{-8}\ \mathrm{cm^3/s})(450\times10^{-9}\ \mathrm{s})}
\approx3\times10^{8}\ \mathrm{cm^{-3}},
$$

about eleven powers of ten below the inversion density found in (b). The traps are still present, but the pulse does not detect them.

## Variation 2: the same device at 398 K

*The density per energy $D$ is uniform and keeps its value from (c). The pulse, doping, flat-band voltage and cross-sections are also fixed. What is the current at 398 K?*

The number of active traps is now $D\,\Delta E(T)$, so the current scales with the window. Write the intrinsic density as $n_i=N_0e^{-E_{g0}/2kT}$, where $E_{g0}=1.20$ eV is the gap extrapolated to zero temperature and $N_0$ varies as $T^{3/2}$. Inserting this in the estimate for the window gives

$$
\Delta E=2kT\left[\frac{E_{g0}}{2kT}-\ln(cN_0t)\right]
=E_{g0}-2kT\ln(cN_0t).
$$

At 300 K the last term equals $1.20-0.673=0.527$ eV, so the logarithm is positive, and the window narrows on heating. Physically, faster emission returns more carriers to the band they came from.

The numerical window at 398 K, with the thermal speed taken proportional to $\sqrt T$ and the threshold recalculated, is 0.446 eV. The sharp-edge estimate gives 0.472 eV. Using the numerical value,

$$
I(398\ \mathrm{K})=1.28\ \mathrm{nA}\times\frac{0.446}{0.648}=0.88\ \mathrm{nA}.
$$

The current falls by 31 % although no trap has been removed. The last digit depends on the law assumed for $n_i(T)$: an intrinsic density 10 % higher at 398 K gives a window of 0.440 eV, a current of 0.87 nA and a fall of 32 %. Inserting the 300 K value of $N$ at 398 K would therefore overestimate the current. The relation $I=qfAN$ itself still holds, with $N$ reduced to the traps that recombine at the higher temperature.

The values used here are collected in the numerical output below.

## Calculated quantities

```
Recombining traps N = 8.0e+10 cm^-2
Gate area A = 1.0e-07 cm2
Frequency f = 1.0 MHz
Elementary charge q = 1.6022e-19 C
Traps under the gate A N = 8000
Charge per cycle q A N = 1.2817e-15 C
Charge-pumping current q f A N = 1.2817 nA
Simulated current at 0.5 MHz = 0.6408 nA
Simulated current at 1.0 MHz = 1.2816 nA
Simulated current at 2.0 MHz = 2.5632 nA
Simulated pairs per midgap trap and cycle = 0.99988
SiO2 and HfO2 thickness = 1.0 and 5.0 nm
SiO2, HfO2, Si permittivity = 3.9, 20.0, 11.7
Doping = 3.0e+17 cm^-3
Capture cross-section = 1.0e-15 cm2
Thermal speed at 300 K = 1.0e+07 cm/s
Intrinsic density at 300 K = 1.0e+10 cm^-3
Pulse base and top = -1.2 and 1.2 V
Flat-band and threshold voltage = -0.80 and 0.26 V
Ramp time and flat time = 50 and 450 ns
Weak pulse top = -0.34 V
Pairs per trap and cycle, weak pulse = 1.5e-06
Emission time in ramp = 22.1 ns
Thermal energy at 300 K = 0.02585 eV
Energy window at 300 K, simulated = 0.648 eV
Energy window at 300 K, estimate = 0.673 eV
Mean trap density = 1.23e+11 cm^-2 eV^-1
Energy window at 398 K, simulated = 0.446 eV
Energy window at 398 K, estimate = 0.472 eV
Current at 398 K, same density = 0.882 nA
Current change at 398 K = -31.2 %
Window, tenfold cross-section = 0.538 eV
Density, tenfold cross-section = 1.49e+11 cm^-2 eV^-1
Window change, carriers capped at 1e19 cm^-3 = 0.000 %
Voltage across stack at pulse top = 0.93 V
Field in SiO2 at pulse top = 4.7 MV/cm
Inversion electrons at pulse top = 8.13e+12 cm^-2
SiO2, HfO2 barriers = 3.1, 1.5 eV
SiO2, HfO2 tunnel masses = 0.5, 0.17 m_e
Attempt rate for tunnelling = 4.8e+13 1/s
Direct tunnelling scale = 2.0e-06 A/cm2
Direct tunnelling current scale = 2.0e-04 nA
Leakage equal to 1 % of signal = 1.28e-04 A/cm2
Channel length = 1.0 micrometre
Channel mobility = 200 cm2/Vs
Slowest channel diffusion time = 0.196 ns
Stranded electrons over N = 1.1e-47
Assumed inversion-layer width = 3.0 nm
Oxide-trap depth reached in flat top = 0.92 nm
```
